## Appendix: The fixed even–odd splitting in the off-centre instability of the self-trapped exciton

### Where the assumption enters

In NaCl the self-trapped exciton is modelled as an electron bound to a Cl₂⁻ core. Let $Q$ be the displacement of the core along its axis, odd under inversion about the on-centre site. The electron has an even state at $-\Delta/2$ and an odd state at $+\Delta/2$, mixed by the matrix element $VQ$. With a core force constant $K$, and with $Q$ treated as a classical coordinate, the lower adiabatic energy is

$$E(Q)=\tfrac12 KQ^2-\sqrt{\tfrac14\Delta^2+V^2Q^2}.$$

Here $K$, $V$ and $\Delta$ are positive. The curvature at $Q=0$ is $K-\frac{2V^2}{\Delta}$, so the on-centre state is unstable when

$$\lambda\equiv\frac{2V^2}{K\Delta}>1 .$$

Setting $E'(Q)=0$ at $Q\neq0$ makes the square root equal to $V^2/K$. The displacement and the energy gain $W_0=E(0)-E(Q_0)$ are then

$$Q_0^2=\frac{V^2}{K^2}-\frac{\Delta^2}{4V^2},\qquad W_0=\frac12\,\frac{V^2}{K}\left(1-\frac1\lambda\right)^2 .$$

The assumption examined here is that $\Delta$ keeps its on-centre value while the core moves. It enters when $E(Q)$ is minimised over $Q$ alone. It fails if $\Delta$ depends on an even coordinate that can relax.

### The surface with a relaxing splitting

Let $q$ be the common outward displacement of the ions surrounding the core, measured from their relaxed on-centre positions. To linear order the splitting becomes $\Delta+gq$. Both electron states also share an energy $fq+\tfrac12kq^2$, with $k>0$. On centre, the lower state has energy $fq+\tfrac12kq^2-\tfrac12(\Delta+gq)$. This is stationary at $q=0$, as the definition of $q$ requires, when $f=g/2$. Hence

$$E(Q,q)=\tfrac12KQ^2+\tfrac12kq^2+\tfrac12gq-\sqrt{\tfrac14(\Delta+gq)^2+V^2Q^2}.$$

At $Q=q=0$ the mixed second derivative vanishes and the curvature along $Q$ is still $K(1-\lambda)$. The instability criterion $\lambda>1$ is therefore unchanged.

### The first correction

At fixed $q$, the off-centre minimum over $Q$ again makes the square root equal to $V^2/K$. Substitution gives the gain relative to the relaxed on-centre state:

$$W(q)=W_0-\frac g2\left(1-\frac1\lambda\right)q-\frac k2(1-\eta)q^2,\qquad \eta=\frac{g^2K}{4kV^2}=\frac{g^2}{2k\Delta\lambda}.$$

For $\eta<1/2$ this has a maximum at

$$q_*=-\frac{g}{2k}\,\frac{1-1/\lambda}{1-\eta},\qquad gq_*=-\Delta\,\frac{\eta(\lambda-1)}{1-\eta}.$$

The relaxation thus reduces the splitting. Since $\eta/(1-\eta)<1$, the relaxed splitting lies between $(2-\lambda)\Delta$ and $\Delta$. Its magnitude is below $\lambda\Delta$, which is twice $V^2/K$, so the off-centre solution has $Q^2>0$. Inserting $q_*$ gives

$$W=\frac{W_0}{1-\eta}=W_0(1+\eta+\dots),$$

and the first correction to the gain is

$$\boxed{\;\delta W=\eta W_0=\frac{g^2}{8k}\left(1-\frac1\lambda\right)^2\;}$$

Replacing $\Delta$ by $\Delta+gq_*$ in $Q_0^2$ and expanding to first order in $\eta$ gives

$$Q_*=Q_0\left(1+\frac{\eta}{1+\lambda}+\dots\right).$$

As $\lambda\to1$ from above at fixed $\Delta$, $g$ and $k$, both $W_0$ and $\delta W$ vanish as $(\lambda-1)^2$. Their ratio does not vanish: it tends to $g^2/(2k\Delta)$.

### Size for a weakly off-centre exciton in NaCl

The lattice constant is $a=$ 5.64 Å (300 K; compiled value, Wikipedia). The remaining parameters are assumed: $K=$ 2 eV/Å², $V=$ 1.1 eV/Å, $\Delta=$ 1 eV and $k=$ 5 eV/Å². They give $\lambda=$ 1.21, slightly above threshold.

For $g$, the model assumes that the splitting varies as the inverse square of the cage radius, and that this radius is $a/2$ on centre:

$$\Delta(q)=\Delta\left(1+\frac{2q}{a}\right)^{-2},\qquad g=\Delta'(0)=-\frac{4\Delta}{a},\qquad \eta=\frac{8\Delta}{\lambda k a^2}.$$

The linear term of this law is kept. It gives $g=$ −0.709 eV/Å and $\eta=$ 0.0416. The cage relaxes outward by $q_*=$ 0.0128 Å.

| Quantity | Fixed splitting | With first correction | Full linear-splitting model |
|---|---:|---:|---:|
| Energy gain (meV) | 9.112 | 9.490 | 9.507 |
| Core displacement (Å) | 0.3097 | 0.3155 | 0.3157 |

The first correction adds 0.379 meV, or 4.16 percent, to the energy gain. It increases the displacement by 1.88 percent. For these parameters, letting the splitting relax deepens the off-centre minimum and moves it outward, while the threshold stays at $\lambda=1$.